# Why one implanted heavy ion can act as several excess interstitials: a program that tests the result

```python
"""
Result under test: the deep, time-integrated interstitial signal of an implant is
that of f "+1" ions (or more), f = 1 + N_F*Delta/R_p, because the first depth moment
of (interstitials - vacancies) is conserved when the surface is a perfect sink.
N_F   Frenkel pairs per ion          Delta  mean forward separation of a pair (nm)
R_p   mean ion depth (nm)            M      first moment per ion, R_p + N_F*Delta (nm)
Phi   integral of D*C over time at the deep end, per unit dose (nm)
S     defects absorbed by the surface, per ion
The model layer has a reflecting bottom: once defects arrive there, the moment falls
by exactly the signal Phi_I - Phi_V collected at the bottom.
Cascades: binary collisions in amorphous silicon, universal screened potential,
Lindhard-Scharff electronic stopping. Annealing: nonlinear reaction-diffusion.
Lengths in nm, energies in eV, times in s.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.ndimage import map_coordinates

BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
U_IN_ME = sc.atomic_mass / sc.m_e
E2 = HARTREE * BOHR                      # e^2/(4 pi eps0) in eV nm
Z_SI, M_SI = 14, 28.0855
N_SI = 8 / 0.5431**3                     # atoms per nm^3
FLIGHT = N_SI ** (-1 / 3)
E_STOP = 5.0
R_CAP = 0.5                              # capture radius, nm


# ---------- universal scattering table ----------
PHI_A = np.array([0.18175, 0.50986, 0.28022, 0.028171])
PHI_B = np.array([3.1998, 0.94229, 0.4029, 0.20162])


def screening(r):
    return sum(a * np.exp(-b * r) for a, b in zip(PHI_A, PHI_B))


N_TAB, B_MAX = 160, 16.0
LOG_E = np.linspace(np.log(1e-5), np.log(10.0), N_TAB)


def make_table():
    eps = np.exp(LOG_E)[:, None]
    b = (B_MAX * np.linspace(0, 1, N_TAB) ** 2)[None, :]
    lo = np.full((N_TAB, N_TAB), np.log(1e-4))
    hi = np.full((N_TAB, N_TAB), np.log(1e3))
    for _ in range(60):
        mid = (lo + hi) / 2
        r = np.exp(mid)
        inside = 1 - screening(r) / (r * eps) - (b / r) ** 2 < 0
        lo = np.where(inside, mid, lo)
        hi = np.where(inside, hi, mid)
    r0 = np.exp(hi)
    nodes, weights = np.polynomial.legendre.leggauss(40)
    total = np.zeros_like(r0)
    for y, w in zip((nodes + 1) * np.pi / 4, weights * np.pi / 4):
        c = np.cos(y)
        f2 = 1 - screening(r0 / c) * c / (r0 * eps) - (b * c / r0) ** 2
        total += w * np.sin(y) / np.sqrt(np.maximum(f2, 1e-14))
    return np.cos(b / r0 * total) ** 2


TABLE = make_table()


def sin2_half(eps, b):
    i = (np.log(np.maximum(eps, 1e-9)) - LOG_E[0]) / (LOG_E[1] - LOG_E[0])
    j = np.sqrt(b / B_MAX) * (N_TAB - 1)
    return map_coordinates(TABLE, [i, j], order=1, mode="nearest")


def orbit_sin2_half(eps, b):
    """Same quantity from the equation of motion."""
    def rhs(t, s):
        r = np.hypot(s[0], s[1])
        slope = -sum(a * k * np.exp(-k * r) for a, k in zip(PHI_A, PHI_B))
        force = screening(r) / r**2 - slope / r
        return [s[2], s[3], force * s[0] / r, force * s[1] / r]
    v = np.sqrt(2 * eps)
    s = solve_ivp(rhs, (0, 240 / v), [-100, b, v, 0], rtol=1e-9, atol=1e-11).y[:, -1]
    return (1 - s[2] / np.hypot(s[2], s[3])) / 2


for eps_t, b_t in [(0.003, 3.1), (0.05, 1.3), (0.6, 0.4)]:
    ref = orbit_sin2_half(eps_t, b_t)
    got = sin2_half(np.array([eps_t]), np.array([b_t]))[0]
    assert abs(got / ref - 1) < 0.01, (eps_t, b_t, got, ref)


# ---------- collision cascades ----------
def pair_constants(z, m):
    a = 0.8854 * BOHR / (z**0.23 + Z_SI**0.23)
    eps_per_ev = a * M_SI / (m + M_SI) / (z * Z_SI * E2)
    k = 8 * np.pi * z ** (7 / 6) * Z_SI / (z ** (2 / 3) + Z_SI ** (2 / 3)) ** 1.5
    k *= HARTREE * BOHR**2 * np.sqrt(2 / (HARTREE * m * U_IN_ME))
    return a, eps_per_ev, k


def cascade(z, m_ion, energy, e_disp, n_ions, seed):
    rng = np.random.default_rng(seed)
    ci, cs = pair_constants(z, m_ion), pair_constants(Z_SI, M_SI)
    ion = np.ones(n_ions, bool)
    e = np.full(n_ions, float(energy))
    pos = np.zeros((n_ions, 3))
    d = np.zeros((n_ions, 3))
    d[:, 0] = 1
    start, tag = pos.copy(), np.arange(n_ions)
    ion_end, records, electronic = np.zeros(n_ions), [], 0.0
    while e.size:
        pos = pos + FLIGHT * d
        a, scale, k = (np.where(ion, p, q) for p, q in zip(ci, cs))
        m = np.where(ion, m_ion, M_SI)
        loss = np.minimum(e, N_SI * FLIGHT * k * np.sqrt(e))
        e = e - loss
        electronic += loss.sum()
        out = pos[:, 0] <= 0
        pos[out, 0] = 0.0                # atoms reaching the surface stay at depth 0
        b = FLIGHT * np.sqrt(rng.random(e.size) / np.pi) / a
        s2 = np.clip(sin2_half(scale * e, b), 0, 1)
        s2[out] = 0
        t = 4 * m * M_SI / (m + M_SI) ** 2 * e * s2
        side = rng.normal(size=d.shape)
        side -= (side * d).sum(1)[:, None] * d
        side /= np.linalg.norm(side, axis=1)[:, None]
        rdir = np.sqrt(s2)[:, None] * d + np.sqrt(1 - s2)[:, None] * side
        q = np.sqrt(m * e)[:, None] * d - np.sqrt(M_SI * t)[:, None] * rdir
        q /= np.maximum(np.linalg.norm(q, axis=1), 1e-12)[:, None]
        left = e - t
        hit = t > e_disp
        swap = hit & (left < e_disp)     # projectile takes over the lattice site
        stop = out | swap | (left < E_STOP)
        ion_end[tag[stop & ion]] = pos[stop & ion, 0]
        w = stop & ~ion & ~swap
        records.append((tag[w], start[w], pos[w]))
        # after a silicon-silicon swap the vacancy left over is the projectile's own
        origin = np.where((swap & ~ion)[:, None], start, pos)[hit]
        keep = ~stop
        e = np.concatenate([left[keep], t[hit]])
        start = np.concatenate([start[keep], origin])
        pos, d = (np.concatenate([p[keep], r[hit]]) for p, r in ((pos, pos), (q, rdir)))
        tag = np.concatenate([tag[keep], tag[hit]])
        ion = np.concatenate([ion[keep], np.zeros(hit.sum(), bool)])
    owner, first, last = (np.concatenate(c) for c in zip(*records))
    dx = last[:, 0] - first[:, 0]
    per_ion = np.bincount(owner, dx, n_ions)
    rp = ion_end.mean()
    f = 1 + per_ion.mean() / rp
    err = np.std(per_ion - (f - 1) * ion_end) / np.sqrt(n_ions) / rp
    r = np.maximum(np.linalg.norm(last - first, axis=1), 1e-9)
    lost = np.where(last[:, 0] > 0, np.minimum(1, (R_CAP / r) ** 3), 0)
    return dict(n=n_ions, ion=ion_end, vac=first[:, 0], inter=last[:, 0], rp=rp,
                nf=dx.size / n_ions, delta=dx.mean(), f=f, err=err,
                moment=rp + per_ion.mean(),
                f_cap=1 + (dx * (1 - lost)).sum() / n_ions / rp,
                nrt=0.4 * (energy - electronic / n_ions) / e_disp)


E_D = 15.0
boron = cascade(5, 11.009, 8e3, E_D, 1000, 1)
phos = cascade(15, 30.974, 24e3, E_D, 400, 2)
arsenic = cascade(33, 74.922, 40e3, E_D, 300, 3)
arsenic25 = cascade(33, 74.922, 40e3, 25.0, 300, 4)
assert arsenic["f"] - 1 > 3 * arsenic["err"]
assert arsenic["f"] - boron["f"] > 3 * np.hypot(arsenic["err"], boron["err"])


# ---------- pair capture: random walk outside an absorbing sphere of radius 1 ----------
def capture_walk(r_start, n, seed):
    rng = np.random.default_rng(seed)
    p = np.tile([0.0, 0.0, r_start], (n, 1))
    hits, z_sum = 0, 0.0
    while len(p):
        r = np.linalg.norm(p, axis=1)
        near = r < 1.001
        hits += near.sum()
        z_sum += (p[near, 2] / r[near]).sum()
        go = ~near & (r < 1e3)
        p, r = p[go], r[go]
        s = rng.normal(size=p.shape)
        p = p + (r - 1)[:, None] * s / np.linalg.norm(s, axis=1)[:, None]
    return hits / n, z_sum / n


hit_prob, hit_z = capture_walk(2.0, 40000, 5)
assert abs(hit_prob - 1 / 2) < 0.015
assert abs(hit_z / 2.0 - (1 / 2.0) ** 3) < 0.007   # lost fraction of the separation


# ---------- annealing ----------
H, CELLS = 2.0, 150
X = (np.arange(CELLS) + 0.5) * H


def deposit(x, n_ions):
    """Defects per ion in each cell; keeps number and mean depth."""
    s = x / H - 0.5
    i = np.clip(np.floor(s).astype(int), 0, CELLS - 2)
    w = s - i
    g = np.bincount(i, 1 - w, CELLS) + np.bincount(i + 1, w, CELLS)
    return g / n_ions


D_I, TRAP, RELEASE, T_END = 1e4, 1e3, 20.0, 5000.0


def anneal(i0, v0, dose, d_v=D_I, ell=0.0, sink=np.inf, traps=True):
    kt, kr = (TRAP, RELEASE) if traps else (0.0, 0.0)
    k_iv, k_cv = 4 * np.pi * R_CAP * (D_I + d_v), 4 * np.pi * R_CAP * d_v

    def spread(c):
        g = np.zeros(CELLS + 1)
        g[1:-1] = np.diff(c) / H
        g[0] = c[0] / (H / 2 + ell)
        return np.diff(g) / H - c / sink**2, g[0]

    def rhs(t, y):
        i, v, k = y[2:-2].reshape(CELLS, 3).T
        li, gi = spread(i)
        lv, gv = spread(v)
        rec, reck = k_iv * i * v, k_cv * k * v
        dy = np.empty_like(y)
        dy[0], dy[1] = D_I * gi / dose, d_v * gv / dose
        block = dy[2:-2].reshape(CELLS, 3)
        block[:, 0] = D_I * li - rec - kt * i + kr * k
        block[:, 1] = d_v * lv - rec - reck
        block[:, 2] = kt * i - kr * k - reck
        dy[-2], dy[-1] = D_I * i[-1] / dose, d_v * v[-1] / dose
        return dy

    y0 = np.zeros(3 * CELLS + 4)
    cells = y0[2:-2].reshape(CELLS, 3)
    cells[:, 0], cells[:, 1] = dose * i0 / H, dose * v0 / H
    times = np.concatenate([[0], np.geomspace(1e-5, T_END, 400)])
    times[-1] = T_END
    sol = solve_ivp(rhs, (0, T_END), y0, method="LSODA", t_eval=times,
                    rtol=1e-7, atol=1e-13, lband=3, uband=3)
    assert sol.success
    c = sol.y[2:-2].reshape(CELLS, 3, -1) * H / dose
    inter, vac = c[:, 0] + c[:, 2], c[:, 1]
    phi_i, phi_v = sol.y[-2], sol.y[-1]
    moment = X @ (inter - vac)
    j = int(np.argmax(vac.sum(0) < 0.01))            # vacancies gone
    # last time at which practically nothing has reached the bottom
    far = np.flatnonzero(phi_i + phi_v < 1e-3 * moment[0])[-1]
    n = inter[:, j].sum()
    return dict(phi_i=phi_i[-1], phi_v=phi_v[-1], n=n, t=times[j],
                depth=X @ inter[:, j] / n,
                moment=moment[j], bottom=phi_i[j] - phi_v[j],
                moment_far=moment[far], v_far=vac[:, far].sum(), t_far=times[far],
                s_i=sol.y[0, j], s_v=sol.y[1, j], v=vac[:, j].sum(),
                rest=inter[:, -1].sum(), s_net=sol.y[0, -1] - sol.y[1, -1])


DOSE = 0.02                                          # per nm^2, = 2e12 per cm^2
A = arsenic
ions, vacs, ints = (deposit(A[k], A["n"]) for k in ("ion", "vac", "inter"))
all_i = ions + ints
RP, M = A["rp"], A["moment"]

base = anneal(all_i, vacs, DOSE)
fast_v = anneal(all_i, vacs, DOSE, d_v=10 * D_I, traps=False)
slow_v = anneal(all_i, vacs, DOSE, d_v=0.1 * D_I, traps=False)
low = anneal(all_i, vacs, DOSE / 10)
for run in (base, fast_v, slow_v, low):
    assert run["rest"] < 1e-3
    assert abs((run["phi_i"] - run["phi_v"]) / M - 1) < 5e-3
    # conserved while the bottom is untouched, with most pairs already recombined
    assert run["v_far"] < 0.1 * A["nf"]
    assert abs(run["moment_far"] / M - 1) < 5e-3
    # later: what the moment has lost is the signal collected at the bottom
    assert abs((run["moment"] + run["bottom"]) / M - 1) < 5e-3
    assert abs(run["s_net"] - 1) < 0.02
    assert abs(run["n"] - run["v"] - 1 - run["s_v"] + run["s_i"]) < 0.02
assert base["s_v"] > base["s_i"] and base["n"] > 1
assert low["phi_i"] > base["phi_i"] > 0.995 * M

no_sep = anneal(ions + vacs, vacs, DOSE)             # pairs created without separation
assert abs((no_sep["phi_i"] - no_sep["phi_v"]) / RP - 1) < 5e-3
assert base["n"] > no_sep["n"]
closed = anneal(all_i, vacs, DOSE, ell=1e6)          # surface closed
assert abs(closed["n"] - 1) < 0.02

ELL = 20.0
leaky = anneal(all_i, vacs, DOSE, ell=ELL)
f_ell = (leaky["phi_i"] - leaky["phi_v"]) / (RP + ELL)
assert abs(f_ell / (1 + A["nf"] * A["delta"] / (RP + ELL)) - 1) < 5e-3

LAM = 100.0
s_all = anneal(all_i, vacs, DOSE, sink=LAM)
s_one = anneal(ions, 0 * vacs, DOSE, sink=LAM)
f_lam = (s_all["phi_i"] - s_all["phi_v"]) / s_one["phi_i"]
sh = {k: np.sinh(A[k] / LAM).sum() for k in ("ion", "vac", "inter")}
assert abs(f_lam / (1 + (sh["inter"] - sh["vac"]) / sh["ion"]) - 1) < 0.01

# ---------- spreading of a deep boron marker, rough values near 800 C ----------
D_B, DI_CI = 4e-17, 1e3                              # cm^2/s ; 1/(cm s)
dose_cm = DOSE * 1e14


def marker_nm(factor):
    return 1e7 * np.sqrt(2 * D_B * dose_cm * factor * RP * 1e-7 / DI_CI)


peak = DOSE * vacs.max() / H / N_SI
assert peak < 0.1

print(f"displacement energy {E_D:.0f} eV, stop energy {E_STOP:.0f} eV, flight {FLIGHT:.3f} nm")
for name, c in (("B 8 keV", boron), ("P 24 keV", phos), ("As 40 keV", arsenic)):
    print(f"{name}: R_p {c['rp']:.1f} nm, pairs per ion N_F {c['nf']:.0f}, "
          f"Delta {c['delta']:.3f} nm")
    print(f"   N_F/R_p {c['nf'] / c['rp']:.2f} per nm, f {c['f']:.2f} +- {c['err']:.2f}, "
          f"with pair capture {c['f_cap']:.2f}")
    print(f"   N_F over the standard damage-energy estimate: {c['nf'] / c['nrt']:.2f}")
print(f"As, displacement energy 25 eV: N_F {arsenic25['nf']:.0f}, "
      f"Delta {arsenic25['delta']:.3f} nm, f {arsenic25['f']:.2f} +- {arsenic25['err']:.2f}")
print(f"As mean depth: vacancies {A['vac'].mean():.2f} nm, recoils {A['inter'].mean():.2f} nm")
print(f"As first moment M {M:.1f} nm per ion")
print(f"capture walk from 2 radii: hit {hit_prob:.3f}, lost fraction {hit_z / 2:.3f}")
print(f"anneal model: dose {dose_cm:.1e} cm^-2, D_I {D_I * 1e-14:.0e} cm^2/s, "
      f"capture radius {R_CAP} nm")
print(f"   trapping {TRAP:.0f} /s, release {RELEASE:.0f} /s, depth {CELLS * H:.0f} nm")
for name, r in (("D_V = D_I, traps", base), ("D_V = 10 D_I, no traps", fast_v),
                ("D_V = 0.1 D_I, no traps", slow_v), ("dose / 10, traps", low)):
    print(f"{name}: Phi_I/R_p {r['phi_i'] / RP:.3f}, Phi_V/R_p {r['phi_v'] / RP:.3f}, "
          f"difference {(r['phi_i'] - r['phi_v']) / RP:.3f}")
print(f"bottom still untouched at {base['t_far']:.3g} s: moment {base['moment_far']:.1f} nm, "
      f"vacancies left {base['v_far']:.2f} per ion")
print(f"vacancies gone (below 0.01 per ion) at {base['t']:.3g} s")
print(f"   surviving interstitials n {base['n']:.2f} per ion, mean depth {base['depth']:.1f} nm")
print(f"   n times mean depth over M: {base['n'] * base['depth'] / M:.3f}, "
      f"collected at the bottom over M: {base['bottom'] / M:.3f}")
print(f"   surface losses so far: S_V {base['s_v']:.2f}, S_I {base['s_i']:.2f} per ion")
print(f"   whole anneal: S_I - S_V = {base['s_net']:.3f} per ion")
print(f"no separation: n {no_sep['n']:.2f} at mean depth {no_sep['depth']:.1f} nm, "
      f"f {(no_sep['phi_i'] - no_sep['phi_v']) / RP:.3f}")
print(f"closed surface: n {closed['n']:.3f} per ion")
print(f"surface transfer length {ELL:.0f} nm: f {f_ell:.2f}")
print(f"bulk sinks, decay length {LAM:.0f} nm: f {f_lam:.2f}")
print(f"peak displaced fraction of atoms {100 * peak:.2f} %")
print(f"typical spacing of ion impacts {DOSE**-0.5:.1f} nm; "
      f"at dose / 10 {(DOSE / 10)**-0.5:.1f} nm")
print(f"boron marker: D_B {D_B:.0e} cm^2/s, D_I C_I* {DI_CI:.0e} cm^-1 s^-1")
print(f"   spread with +1 {marker_nm(1):.1f} nm, with f {marker_nm(A['f']):.1f} nm, "
      f"with pair capture {marker_nm(A['f_cap']):.1f} nm")
print(f"   ordinary diffusion in 30 min {1e7 * np.sqrt(2 * D_B * 1800):.1f} nm")
print("checks complete")
```

Running it gives:

```
displacement energy 15 eV, stop energy 5 eV, flight 0.272 nm
B 8 keV: R_p 36.0 nm, pairs per ion N_F 127, Delta 0.116 nm
   N_F/R_p 3.54 per nm, f 1.41 +- 0.01, with pair capture 1.38
   N_F over the standard damage-energy estimate: 1.13
P 24 keV: R_p 37.0 nm, pairs per ion N_F 427, Delta 0.127 nm
   N_F/R_p 11.54 per nm, f 2.47 +- 0.05, with pair capture 2.38
   N_F over the standard damage-energy estimate: 1.16
As 40 keV: R_p 31.9 nm, pairs per ion N_F 756, Delta 0.154 nm
   N_F/R_p 23.72 per nm, f 4.66 +- 0.10, with pair capture 4.45
   N_F over the standard damage-energy estimate: 1.16
As, displacement energy 25 eV: N_F 450, Delta 0.229 nm, f 4.05 +- 0.09
As mean depth: vacancies 23.64 nm, recoils 23.80 nm
As first moment M 148.4 nm per ion
capture walk from 2 radii: hit 0.499, lost fraction 0.125
anneal model: dose 2.0e+12 cm^-2, D_I 1e-10 cm^2/s, capture radius 0.5 nm
   trapping 1000 /s, release 20 /s, depth 300 nm
D_V = D_I, traps: Phi_I/R_p 5.123, Phi_V/R_p 0.463, difference 4.660
D_V = 10 D_I, no traps: Phi_I/R_p 4.973, Phi_V/R_p 0.313, difference 4.660
D_V = 0.1 D_I, no traps: Phi_I/R_p 4.660, Phi_V/R_p 0.000, difference 4.660
dose / 10, traps: Phi_I/R_p 10.824, Phi_V/R_p 6.165, difference 4.660
bottom still untouched at 0.31 s: moment 148.6 nm, vacancies left 0.18 per ion
vacancies gone (below 0.01 per ion) at 4.43 s
   surviving interstitials n 2.58 per ion, mean depth 63.7 nm
   n times mean depth over M: 1.108, collected at the bottom over M: -0.093
   surface losses so far: S_V 10.23, S_I 8.66 per ion
   whole anneal: S_I - S_V = 1.000 per ion
no separation: n 0.88 at mean depth 66.1 nm, f 1.000
closed surface: n 1.009 per ion
surface transfer length 20 nm: f 3.25
bulk sinks, decay length 100 nm: f 4.77
peak displaced fraction of atoms 0.89 %
typical spacing of ion impacts 7.1 nm; at dose / 10 22.4 nm
boron marker: D_B 4e-17 cm^2/s, D_I C_I* 1e+03 cm^-1 s^-1
   spread with +1 7.1 nm, with f 15.4 nm, with pair capture 15.1 nm
   ordinary diffusion in 30 min 3.8 nm
checks complete
```
